# Film thickness that bends an equally stiff substrate most: a numerical check

```python
"""Curvature of a coherent film/substrate bilayer with equal biaxial moduli.

Result under test: k = 6 e_m f s / (f+s)^3, which at fixed s and fixed e_m
peaks at f = s/2 with k = 8 e_m / (9 s).
f, s : film and substrate thickness;  e_m : stress-free film strain relative
to the substrate;  k > 0 : convex on the film side;  M : biaxial modulus.
The independent road integrates the elastic energy through both layers and
minimizes it over three mid-plane strains and three curvatures.
"""
import numpy as np
from scipy.optimize import minimize_scalar, brentq

GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(4)


def isotropic_stiffness(nu):
    """Plane-stress stiffness in units of the biaxial modulus."""
    return np.array([[1, nu, 0], [nu, 1, 0], [0, 0, (1 - nu) / 2]]) / (1 + nu)


def layered_plate(f, s, mismatch, q_film, q_sub):
    """Energy minimum: returns mid-plane strains (3) and curvatures (3)."""
    h = f + s
    matrix, load = np.zeros((6, 6)), np.zeros(6)
    layers = ((-h / 2, h / 2 - f, q_sub, 0.0),
              (h / 2 - f, h / 2, q_film, mismatch))
    for low, high, q, natural in layers:
        for x, w in zip(GAUSS_X, GAUSS_W):
            z = (low + high) / 2 + x * (high - low) / 2
            b_matrix = np.hstack([np.eye(3), z * np.eye(3)])
            weight = w * (high - low) / 2
            matrix += weight * b_matrix.T @ q @ b_matrix
            load += weight * b_matrix.T @ q @ np.array([natural, natural, 0])
    return np.linalg.solve(matrix, load)


def curvature(f, s, mismatch):
    return 6 * mismatch * f * s / (f + s)**3


def peak_position(function, low, high):
    found = minimize_scalar(lambda x: -function(x), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-9})
    assert found.success
    return found.x


# Rough typical inputs for 4H-SiC on 4H-SiC
s_um = 350.0
e_m = 5e-5
M_GPa = 600.0
nu = 0.2
radius_m = 0.050
burgers_um = 0.31e-3
Q = isotropic_stiffness(nu)


# Closed formula against energy minimization, lengths in units of s
def numeric_k(f):
    return layered_plate(f, 1.0, 1.0, Q, Q)[3]


for f in (0.01, 0.2, 0.5, 1.0, 3.0):
    answer = layered_plate(f, 1.0, 1.0, Q, Q)
    assert np.allclose(answer[3:5], curvature(f, 1.0, 1.0), rtol=1e-9)
    assert np.isclose(answer[0], f / (1 + f), rtol=1e-9)

# Place, height and uniqueness of the peak
ratio_peak = peak_position(numeric_k, 0.01, 5.0)
assert abs(ratio_peak - 0.5) < 1e-5
assert abs(numeric_k(ratio_peak) - 8 / 9) < 1e-9
scan_f = np.geomspace(1e-3, 1e3, 400)
steps = np.diff([numeric_k(f) for f in scan_f])
assert np.count_nonzero(np.diff(np.sign(steps))) == 1

# At fixed total thickness the peak is elsewhere
share_peak = peak_position(
    lambda x: layered_plate(x, 1 - x, 1.0, Q, Q)[3], 0.05, 0.95)
assert abs(share_peak - 0.5) < 1e-5
ratio_fixed_total = share_peak / (1 - share_peak)


# Surface stress controls the slope of the curvature
def surface_stress(f):
    answer = layered_plate(f, 1.0, 1.0, Q, Q)
    strain = answer[:3] + answer[3:] * (1 + f) / 2
    return (Q @ (strain - np.array([1, 1, 0])))[0]


for f in (0.1, 0.5, 1.5):
    d = 1e-4
    slope = (numeric_k(f + d) - numeric_k(f - d)) / (2 * d)
    assert abs(slope + 6 * surface_stress(f) / (1 + f)**2) < 1e-5
    assert abs(surface_stress(f) - (2 * f - 1) / (1 + f)**2) < 1e-9

# Stresses at the peak, in units of M e_m
peak_state = layered_plate(0.5, 1.0, 1.0, Q, Q)


def stress_at(z, natural):
    strain = peak_state[:3] + peak_state[3:] * z
    return (Q @ (strain - np.array([natural, natural, 0])))[0]


stresses = np.array([stress_at(0.75, 1), stress_at(0.25, 1),
                     stress_at(0.25, 0), stress_at(-0.75, 0)])
assert np.allclose(stresses, [0, -4 / 9, 5 / 9, -1 / 3], atol=1e-9)

# A shared anisotropic stiffness cancels
Q_aniso = np.array([[1.3, 0.2, 0.1], [0.2, 0.7, -0.05], [0.1, -0.05, 0.4]])
k_aniso = layered_plate(0.7, 1.0, 1.0, Q_aniso, Q_aniso)[3:]
assert np.allclose(k_aniso, [curvature(0.7, 1, 1)] * 2 + [0], atol=1e-9)


# Film stiffer by one per cent
def stiff_k(f):
    return layered_plate(f, 1.0, 1.0, 1.01 * Q, Q)[3]


ratio_stiff = peak_position(stiff_k, 0.01, 5.0)
stiff_change = stiff_k(ratio_stiff) / numeric_k(ratio_peak) - 1
assert abs(ratio_stiff - 0.5) < 0.02

# Membrane energy of a shallow spherical disc, with E = h = R = k = 1:
# minimize over radial displacement u = a r + b r^3 + c r^5
r = (GAUSS_X[:, None] + 1 + 2 * np.arange(20)) / 40
area = (GAUSS_W[:, None] / 40 * 2 * np.pi * r).ravel()
r = r.ravel()
powers = (1, 3, 5)
radial = np.array([p * r**(p - 1) for p in powers])
hoop = np.array([r**(p - 1) for p in powers])


def membrane_product(a_r, a_t, b_r, b_t):
    density = a_r * b_r + a_t * b_t + nu * (a_r * b_t + a_t * b_r)
    return np.sum(area * density) / (1 - nu**2)


bent_r, bent_t = r**2 / 2, 0 * r
gram = np.array([[membrane_product(radial[i], hoop[i], radial[j], hoop[j])
                  for j in range(3)] for i in range(3)])
force = np.array([membrane_product(radial[i], hoop[i], bent_r, bent_t)
                  for i in range(3)])
coefs = np.linalg.solve(gram, -force)
total_r, total_t = bent_r + coefs @ radial, bent_t + coefs @ hoop
membrane = membrane_product(total_r, total_t, total_r, total_t) / 2
assert abs(membrane / (np.pi / 384) - 1) < 1e-7


# Finite deflection with the shape held spherical: c = k R^2 / h.
# If the shape is free, at f = s/2 the bow falls by about 2.5 % and the
# centre curvature by about 3.7 %.
def finite_deflection_k(f_um):
    h_m = (f_um + s_um) * 1e-6
    c0 = curvature(f_um, s_um, e_m) * 1e6 * radius_m**2 / h_m
    c = brentq(lambda x: x - c0 + (1 - nu) * x**3 / 16, 0, c0)
    return c * h_m / radius_m**2, c0, c


f_peak_um = ratio_peak * s_um
k_peak = curvature(f_peak_um, s_um, e_m) * 1e6
k_finite, c_linear, c_finite = finite_deflection_k(f_peak_um)
c_energy = minimize_scalar(
    lambda c: (c - c_linear)**2 / (12 * (1 - nu)) + membrane / np.pi * c**4,
    bounds=(0, c_linear), method="bounded", options={"xatol": 1e-10}).x
assert abs(c_energy - c_finite) < 1e-5
f_finite = peak_position(lambda f: finite_deflection_k(f)[0], 20, 1000)

# Misfit dislocations: isotropic line energy, thin film on thick substrate.
# Each line is treated as isolated, with the film thickness as outer cutoff.
# In a thick film the lines screen one another: summing the array about halves
# the residual strain and curvature at f = s/2 and leaves no peak near 10 um.
# The curvature is then largest near 2 um, where dislocations first pay off.
# All this is for a substrate held flat while the film relaxes, as in the
# energy below. If the plate is free to bend, the summed array gives about
# 0.0046 1/m at f = s/2, a local peak nearly as high as the one near 2 um.
young_GPa = M_GPa * (1 - nu)
shear_GPa = young_GPa / (2 * (1 + nu))


def residual_strain(f_um):
    return (burgers_um * (np.log(f_um / burgers_um) + 1)
            / (8 * np.pi * (1 + nu) * f_um))


def relaxed_by_energy(f_um):
    line = (shear_GPa * burgers_um**2 / (4 * np.pi * (1 - nu))
            * (np.log(f_um / burgers_um) + 1))
    scale = M_GPa * f_um * e_m**2

    def energy(x):      # x = relaxed fraction, two crossed arrays
        return (M_GPa * f_um * (e_m * (1 - x))**2
                + 2 * line * x * e_m / burgers_um) / scale
    x = minimize_scalar(energy, bounds=(0, 1), method="bounded",
                        options={"xatol": 1e-10}).x
    return e_m * (1 - x)


for f in (5.0, 20.0, f_peak_um):
    assert abs(relaxed_by_energy(f) - residual_strain(f)) < 1e-6 * e_m
f_critical = brentq(lambda f: residual_strain(f) - e_m, 0.01, 100)


def relaxed_k(f_um):
    return curvature(f_um, s_um, residual_strain(f_um)) * 1e6


f_relaxed = peak_position(relaxed_k, f_critical, s_um)
log_term = np.log(f_relaxed / burgers_um) + 1
assert abs(3 * f_relaxed * log_term / (s_um + f_relaxed) - 1) < 1e-3
assert f_critical < f_relaxed < f_peak_um / 5

# Temperature of use and off-cut
expansion_per_K, expansion_difference, heating_K = 4e-6, 0.01, 150.0
thermal_strain = expansion_per_K * expansion_difference * heating_K
offcut_deg = 4.0

print("INPUTS (rough typical values, 4H-SiC on 4H-SiC)")
print(f"substrate thickness: {s_um:.0f} um")
print(f"mismatch strain: {e_m:.1e}")
print(f"biaxial modulus: {M_GPa:.0f} GPa; Poisson ratio: {nu:.2f}")
print(f"wafer diameter: {2e3 * radius_m:.0f} mm")
print(f"Burgers vector length: {burgers_um * 1e3:.2f} nm")
print("CURVATURE AGAINST FILM THICKNESS: full formula, thin-film formula")
for f in (10, 50, 100, 175, 250, 350, 700):
    full = curvature(f, s_um, e_m) * 1e6
    thin = 6 * e_m * f / s_um**2 * 1e6
    print(f"film {f:3d} um: {full:.4f} 1/m, {thin:.4f} 1/m")
print("PEAK")
print(f"film/substrate ratio from energy minimization: {ratio_peak:.5f}")
print(f"k s / e_m at peak: {numeric_k(ratio_peak):.6f}")
print(f"film thickness at peak: {f_peak_um:.1f} um")
print(f"peak curvature: {k_peak:.4f} 1/m")
print(f"radius of curvature: {1 / k_peak:.3f} m")
print(f"bow k R^2/2: {k_peak * radius_m**2 / 2 * 1e6:.1f} um")
print(f"thin-film formula / full formula: {(1 + ratio_peak)**3:.3f}")
print(f"ratio at peak for fixed total thickness: {ratio_fixed_total:.4f}")
print(f"stress scale M e_m: {M_GPa * 1e3 * e_m:.2f} MPa")
places = ("film surface", "film at interface",
          "substrate at interface", "substrate back")
for place, value in zip(places, stresses):
    stress_MPa = round(value * M_GPa * 1e3 * e_m, 6) + 0.0
    print(f"stress, {place}: {stress_MPa:.2f} MPa")
print("NEGLECTED EFFECTS")
print(f"film 1% stiffer: peak ratio {ratio_stiff:.4f}")
print(f"film 1% stiffer: peak curvature change {100 * stiff_change:.3f} %")
print(f"deflection parameter k R^2/h (linear): {c_linear:.3f}")
print(f"spherical finite-deflection curvature at same film: {k_finite:.4f} 1/m")
print(f"spherical finite-deflection change: {100 * (k_finite / k_peak - 1):.2f} %")
print(f"spherical finite-deflection peak film thickness: {f_finite:.1f} um")
print(f"assumed thermal expansion: {expansion_per_K:.1e} 1/K")
print(f"assumed expansion difference: {100 * expansion_difference:.0f} %")
print(f"heating in use: {heating_K:.0f} K")
print(f"thermal change of mismatch strain: {thermal_strain:.1e}")
print(f"thermal change / mismatch: {100 * thermal_strain / e_m:.1f} %")
print(f"off-cut {offcut_deg:.0f} deg, squared sine: "
      f"{np.sin(np.radians(offcut_deg))**2:.5f}")
print(f"critical thickness for dislocations: {f_critical:.2f} um")
print(f"residual strain without line screening at {f_peak_um:.0f} um: "
      f"{residual_strain(f_peak_um):.2e}")
print(f"relaxed curvature without line screening at {f_peak_um:.0f} um: "
      f"{relaxed_k(f_peak_um):.5f} 1/m")
print(f"peak thickness without line screening (artifact): {f_relaxed:.2f} um")
print(f"curvature there without line screening: {relaxed_k(f_relaxed):.5f} 1/m")
print("success")
```

Printed output:

```
INPUTS (rough typical values, 4H-SiC on 4H-SiC)
substrate thickness: 350 um
mismatch strain: 5.0e-05
biaxial modulus: 600 GPa; Poisson ratio: 0.20
wafer diameter: 100 mm
Burgers vector length: 0.31 nm
CURVATURE AGAINST FILM THICKNESS: full formula, thin-film formula
film  10 um: 0.0225 1/m, 0.0245 1/m
film  50 um: 0.0820 1/m, 0.1224 1/m
film 100 um: 0.1152 1/m, 0.2449 1/m
film 175 um: 0.1270 1/m, 0.4286 1/m
film 250 um: 0.1215 1/m, 0.6122 1/m
film 350 um: 0.1071 1/m, 0.8571 1/m
film 700 um: 0.0635 1/m, 1.7143 1/m
PEAK
film/substrate ratio from energy minimization: 0.50000
k s / e_m at peak: 0.888889
film thickness at peak: 175.0 um
peak curvature: 0.1270 1/m
radius of curvature: 7.875 m
bow k R^2/2: 158.7 um
thin-film formula / full formula: 3.375
ratio at peak for fixed total thickness: 1.0000
stress scale M e_m: 30.00 MPa
stress, film surface: 0.00 MPa
stress, film at interface: -13.33 MPa
stress, substrate at interface: 16.67 MPa
stress, substrate back: -10.00 MPa
NEGLECTED EFFECTS
film 1% stiffer: peak ratio 0.4978
film 1% stiffer: peak curvature change 0.184 %
deflection parameter k R^2/h (linear): 0.605
spherical finite-deflection curvature at same film: 0.1248 1/m
spherical finite-deflection change: -1.73 %
spherical finite-deflection peak film thickness: 178.1 um
assumed thermal expansion: 4.0e-06 1/K
assumed expansion difference: 1 %
heating in use: 150 K
thermal change of mismatch strain: 6.0e-06
thermal change / mismatch: 12.0 %
off-cut 4 deg, squared sine: 0.00487
critical thickness for dislocations: 2.01 um
residual strain without line screening at 175 um: 8.37e-07
relaxed curvature without line screening at 175 um: 0.00212 1/m
peak thickness without line screening (artifact): 10.51 um
curvature there without line screening: 0.00527 1/m
success
```
